**Overlayer thickness from a photoelectron intensity ratio**

The program tests d = λ cosθ ln(1 + R/R0), where d is the film thickness, λ the attenuation length of both lines in the film, θ the exit angle from the normal, R the film-to-substrate intensity ratio and R0 the same ratio for a very thick film and a bare substrate. It asserts that the formula recovers the thickness from numerical depth integrals for three thicknesses, three angles and two substrate attenuation lengths, with a contamination layer present, and from sums over atomic planes. Further assertions cover the decay of a wave in an absorbing potential, the sensitivity to R, simulated counting noise, the first-order shift for unequal attenuation lengths, non-uniform thickness and X-ray attenuation. The elastic-scattering equation is compared with random walks, which agree with it to within 0.2% in this run. For rough TiO2-on-Ti parameters and a chosen R = 2.50 at 45°, the output gives d = 25.1 Å (2.51 nm), against 69.5 Å from the linear estimate. Using the inelastic mean free path for λ makes the reading 3.2 Å too large in the scattering model, while the energy difference between the two Ti 2p lines shifts it by only −0.08 Å. Islands covering half the area, with the same mean thickness, would be read as 9.4 Å.

## Check in Python

```python
"""
Film thickness from photoelectron intensities.
Result under test: d = lam * cos(theta) * ln(1 + R/R0)
  d      film thickness; theta exit angle from the surface normal
  lam    attenuation length in the film, equal for film and substrate lines
  R      film/substrate intensity ratio of the sample
  R0     same ratio for a very thick film and a bare substrate
Lengths are in angstrom and energies in eV unless a name says otherwise.
Material inputs are rough typical values for TiO2 on Ti (Ti 2p, Al K-alpha).
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.special import expn

rng = np.random.default_rng(12345)
HARTREE = constants.physical_constants["Hartree energy in eV"][0]
BOHR = constants.physical_constants["Bohr radius"][0] * 1e10


def thickness(ratio, ratio_ref, lam, mu):
    """Derived formula; mu = cos(theta)."""
    return lam * mu * np.log1p(ratio / ratio_ref)


def signal(density, layers, emitter, mu):
    """Depth integral of emission from layers[emitter].
    layers = [(thickness, attenuation length), ...] from the surface down."""
    above = sum(t / lam for t, lam in layers[:emitter])
    t, lam = layers[emitter]
    t = min(t, 40 * lam * mu)
    value = quad(lambda z: density * np.exp(-(above + z / lam) / mu),
                 0, t, epsabs=0, epsrel=1e-10, limit=200)[0]
    return value


# ---- inputs -------------------------------------------------------------
photon, bind_film, bind_sub = 1487.0, 459.0, 454.0
lam, lam_sub = 20.0, 22.0
rho_film, rho_sub = 4.2, 4.5              # g/cm3
molar_film, molar_sub = 79.9, 47.9        # g/mol, one Ti per formula unit
theta_deg, R = 45.0, 2.5
inner_potential = 15.0
lam_transport = 100.0
xray_length, xray_angle_deg = 10000.0, 55.0
energy_power = 0.75                       # lam proportional to E**power
spread, cone_deg, counts_sub = 4.0, 10.0, 10000

mu = np.cos(np.radians(theta_deg))
n_film = rho_film / molar_film * constants.N_A * 1e-24
n_sub = rho_sub / molar_sub * constants.N_A * 1e-24
R0 = n_film * lam / (n_sub * lam_sub)
L = lam * mu
d = thickness(R, R0, lam, mu)
x = d / L
E_film, E_sub = photon - bind_film, photon - bind_sub

# ---- depth integrals inverted by the formula ----------------------------
INF = np.inf
worst = 0.0
for true_d in (2.0, 25.0, 60.0):
    for angle in (0.0, 45.0, 65.0):
        for sub_length in (12.0, 30.0):
            c = np.cos(np.radians(angle))
            ref = (signal(n_film, [(INF, lam)], 0, c)
                   / signal(n_sub, [(INF, sub_length)], 0, c))
            stack = [(8.0, 33.0), (true_d, lam), (INF, sub_length)]
            ratio = signal(n_film, stack, 1, c) / signal(n_sub, stack, 2, c)
            worst = max(worst, abs(thickness(ratio, ref, lam, c) / true_d - 1))
assert worst < 1e-7
R0_integral = (signal(n_film, [(INF, lam)], 0, mu)
               / signal(n_sub, [(INF, lam_sub)], 0, mu))
assert abs(R0_integral / R0 - 1) < 1e-8

# ---- discrete atomic planes ---------------------------------------------
planes, gap, gap_sub = 7, 3.5, 2.3
j = np.arange(3000)
film_planes = np.exp(-j * gap / L)
sub_planes = np.exp(-j * gap_sub / (lam_sub * mu))
plane_ratio = film_planes[:planes].sum() / (
    sub_planes.sum() * np.exp(-planes * gap / L))
plane_ref = film_planes.sum() / sub_planes.sum()
assert abs(thickness(plane_ratio, plane_ref, lam, mu) - planes * gap) < 1e-8

# ---- attenuation of a wave in an absorbing potential (atomic units) -----
E_in_au = (E_film + inner_potential) / HARTREE
k_au = np.sqrt(2 * E_in_au)
W_au = k_au / (2 * lam / BOHR)
exact_decay = 2 * np.sqrt(2 * (E_in_au + 1j * W_au)).imag
assert abs(exact_decay * lam / BOHR - 1) < 1e-5

# ---- sensitivity and counting noise -------------------------------------
slope = L * (1 - np.exp(-x))
step = 1e-4
numeric_slope = (thickness(R * np.exp(step), R0, lam, mu)
                 - thickness(R * np.exp(-step), R0, lam, mu)) / (2 * step)
assert abs(numeric_slope / slope - 1) < 1e-6
counts_film = R * counts_sub
noise = slope * np.sqrt(1 / counts_film + 1 / counts_sub)
simulated = thickness(rng.poisson(counts_film, 200000)
                      / rng.poisson(counts_sub, 200000), R0, lam, mu)
assert abs(simulated.std() / noise - 1) < 0.02


# ---- unequal attenuation lengths in the film ----------------------------
def reading_unequal(eps):
    """Reading when substrate electrons have length lam*(1+eps) in the film."""
    film = signal(n_film, [(d, lam), (INF, lam_sub)], 0, mu)
    sub = signal(n_sub, [(d, lam * (1 + eps)), (INF, lam_sub)], 1, mu)
    return thickness(film / sub, R0, lam, mu)


def shift_first_order(eps):
    return -eps * d * (1 - np.exp(-x))


small = 1e-3
assert abs((reading_unequal(small) - d) / shift_first_order(small) - 1) < 5e-3
eps_same = (E_sub / E_film) ** energy_power - 1
E_far = 1300.0
eps_far = (E_far / E_film) ** energy_power - 1
shift_same = reading_unequal(eps_same) - d
shift_far = reading_unequal(eps_far) - d


# ---- non-uniform thickness ----------------------------------------------
def reading_patches(thick, weight):
    """Add film and substrate signals of patches, then apply the formula."""
    film = np.sum(weight * n_film * L * (1 - np.exp(-thick / L)))
    sub = np.sum(weight * n_sub * lam_sub * mu * np.exp(-thick / L))
    return thickness(film / sub, R0, lam, mu)


t = np.linspace(d - 6 * spread, d + 6 * spread, 4001)
assert t[0] > 0
w = np.exp(-0.5 * ((t - d) / spread) ** 2)
w /= w.sum()
rough_reading = reading_patches(t, w)
assert abs(rough_reading - (d - spread**2 / (2 * L))) < 1e-4
island_t, island_w = np.array([0.0, 2 * d]), np.array([0.5, 0.5])
island_reading = reading_patches(island_t, island_w)
assert abs(island_reading
           + L * np.log(np.sum(island_w * np.exp(-island_t / L)))) < 1e-9
assert island_reading < d and rough_reading < d

# ---- elastic scattering, isotropic transport model ----------------------
lam_total = 1 / (1 / lam + 1 / lam_transport)
omega = lam_total / lam_transport
D = d / lam_total
cells_film, cells = 75, 1000
h = D / cells_film
tau = (np.arange(cells) + 0.5) * h
gap_tau = np.arange(cells) * h
row = np.empty(cells)
row[0] = 1 - expn(2, h / 2)
row[1:] = 0.5 * (expn(2, gap_tau[1:] - h / 2) - expn(2, gap_tau[1:] + h / 2))
index = np.abs(np.subtract.outer(np.arange(cells), np.arange(cells)))
escape = np.linalg.solve(np.eye(cells) - omega * row[index], np.exp(-tau / mu))
film_escape = h * escape[:cells_film].sum()
sub_escape = h * escape[cells_film:].sum()
elastic_ratio = film_escape / sub_escape      # this is R/R0 in the model
elastic_reading = thickness(elastic_ratio, 1.0, lam, mu)
lam_effective = d / (mu * np.log1p(elastic_ratio))


def walk_score(start):
    """Random walks; each emission or collision adds its direct escape chance."""
    depth, alive, weight = start.copy(), np.ones(start.size, bool), 1.0
    score = np.exp(-depth / mu)
    for _ in range(12):
        depth = depth + rng.uniform(-1, 1, start.size) * rng.exponential(
            1.0, start.size)
        alive &= depth > 0
        weight *= omega
        score += np.where(alive, weight * np.exp(-np.maximum(depth, 0) / mu), 0)
    return score


walkers = 400000
walk_film = D * walk_score(rng.uniform(0, D, walkers)).mean()
u = rng.exponential(2.0, walkers)
walk_sub = (2 * np.exp(u / 2) * walk_score(D + u)).mean()
# statistical error of the walk is a few tenths of a percent
assert abs(walk_film / film_escape - 1) < 0.015
assert abs(walk_sub / sub_escape - 1) < 0.015
assert elastic_reading > d

# ---- finite acceptance cone ---------------------------------------------
beta = (np.arange(100) + 0.5) / 100 * np.radians(cone_deg)
phi = (np.arange(120) + 0.5) / 120 * 2 * np.pi
B, P = np.meshgrid(beta, phi)
mus = mu * np.cos(B) + np.sqrt(1 - mu**2) * np.sin(B) * np.cos(P)
solid = np.sin(B)
attenuation = np.exp(-d / (lam * mus))
cone_ratio = (np.sum(solid * mus * (1 - attenuation))
              / np.sum(solid * mus * attenuation))
cone_reading = thickness(cone_ratio, 1.0, lam, mu)

# ---- refraction and X-ray attenuation -----------------------------------
sin_in = np.sqrt(1 - mu**2) * np.sqrt(E_film / (E_film + inner_potential))
mu_in = np.sqrt(1 - sin_in**2)
refraction_reading = d * mu / mu_in
Lx = xray_length * np.cos(np.radians(xray_angle_deg))
xray_reading = d * (1 + L / Lx)
rate = 1 / L + 1 / Lx
part = quad(lambda z: np.exp(-z * rate), 0, d)[0]
whole = quad(lambda z: np.exp(-z * rate), 0, 40 * L)[0]
xray_ratio = (part / whole) / np.exp(-d * rate)
assert abs(thickness(xray_ratio, 1.0, lam, mu) - xray_reading) < 1e-6


def predicted_ratio(angle):
    c = np.cos(np.radians(angle))
    stack = [(d, lam), (INF, lam_sub)]
    return signal(n_film, stack, 0, c) / signal(n_sub, stack, 1, c)


assert abs(predicted_ratio(theta_deg) / R - 1) < 1e-7

# ---- output -------------------------------------------------------------
print(f"photon energy (rough): {photon:.0f} eV")
print(f"binding energy oxide, metal (rough): {bind_film:.0f}, {bind_sub:.0f} eV")
print(f"kinetic energy oxide, metal: {E_film:.0f}, {E_sub:.0f} eV")
print(f"lambda in TiO2, in Ti (rough): {lam:.1f}, {lam_sub:.1f} angstrom")
print(f"mass density TiO2, Ti (rough): {rho_film:.1f}, {rho_sub:.1f} g/cm3")
print(f"molar mass TiO2, Ti: {molar_film:.1f}, {molar_sub:.1f} g/mol")
print(f"Ti density in TiO2, Ti: {n_film:.5f}, {n_sub:.5f} per angstrom^3")
print(f"exit angle: {theta_deg:.0f} deg, cosine {mu:.4f}")
print(f"chosen ratio R: {R:.2f}")
print(f"reference ratio R0: {R0:.4f}")
print(f"R/R0: {R / R0:.3f}, ln(1+R/R0): {x:.4f}")
print(f"L = lambda cos(theta): {L:.3f} angstrom")
print(f"THICKNESS d: {d:.2f} angstrom = {d / 10:.3f} nm")
print(f"thin-film linear estimate L R/R0: {L * R / R0:.1f} angstrom")
print(f"surviving substrate fraction: {np.exp(-x):.4f}")
print(f"thickness leaving 1% of substrate: {L * np.log(100):.1f} angstrom")
print(f"predicted R at 0, 60 deg: {predicted_ratio(0):.3f}, "
      f"{predicted_ratio(60):.3f}")
print(f"largest relative error, depth-integral test: {worst:.1e}")
print(f"inner potential (rough): {inner_potential:.0f} eV")
print(f"k inside: {k_au:.3f} a.u., W: {W_au * HARTREE:.2f} eV")
print(f"dd/dlnR: {slope:.2f} angstrom")
print(f"counts film, substrate: {counts_film:.0f}, {counts_sub}")
print(f"counting error of d: {noise:.3f} angstrom")
print(f"simulated counting error: {simulated.std():.3f} angstrom")
print(f"change of d, lambda +10%: {0.1 * d:+.2f} angstrom")
print(f"change of d, R0 +10%: {thickness(R, 1.1 * R0, lam, mu) - d:+.2f} angstrom")
mu_off = np.cos(np.radians(theta_deg + 1))
print(f"change of d, angle +1 deg: {thickness(R, R0, lam, mu_off) - d:+.2f} angstrom")
print("Reading minus true thickness, for a film of thickness d:")
print(f"exponent of lambda(E) (rough): {energy_power:.2f}")
print(f"same-level lines: epsilon {eps_same:.5f}, shift {shift_same:+.3f} angstrom")
print(f"substrate line at {E_far:.0f} eV: epsilon {eps_far:.4f}, "
      f"shift {shift_far:+.2f} angstrom")
print(f"  first-order shift there: {shift_first_order(eps_far):+.2f} angstrom")
print(f"transport length (rough): {lam_transport:.0f} angstrom, omega {omega:.4f}")
print(f"elastic scattering: {elastic_reading - d:+.2f} angstrom")
print(f"  lambda that restores d: {lam_effective:.2f} angstrom")
print(f"  walk/equation, film and substrate: {walk_film / film_escape:.4f}, "
      f"{walk_sub / sub_escape:.4f}")
print(f"thickness spread {spread:.0f} angstrom: {rough_reading - d:+.2f} angstrom")
print(f"islands 2d on half the area: {island_reading - d:+.2f} angstrom")
print(f"  reading for these islands: {island_reading:.2f} angstrom")
print(f"cone half-angle {cone_deg:.0f} deg: {cone_reading - d:+.3f} angstrom")
print(f"refraction: {refraction_reading - d:+.3f} angstrom")
print(f"X-ray length (rough), incidence: {xray_length:.0f} angstrom, "
      f"{xray_angle_deg:.0f} deg")
print(f"X-ray attenuation: {xray_reading - d:+.3f} angstrom")
print("success")
```

Output:

```
photon energy (rough): 1487 eV
binding energy oxide, metal (rough): 459, 454 eV
kinetic energy oxide, metal: 1028, 1033 eV
lambda in TiO2, in Ti (rough): 20.0, 22.0 angstrom
mass density TiO2, Ti (rough): 4.2, 4.5 g/cm3
molar mass TiO2, Ti: 79.9, 47.9 g/mol
Ti density in TiO2, Ti: 0.03166, 0.05658 per angstrom^3
exit angle: 45 deg, cosine 0.7071
chosen ratio R: 2.50
reference ratio R0: 0.5087
R/R0: 4.915, ln(1+R/R0): 1.7775
L = lambda cos(theta): 14.142 angstrom
THICKNESS d: 25.14 angstrom = 2.514 nm
thin-film linear estimate L R/R0: 69.5 angstrom
surviving substrate fraction: 0.1691
thickness leaving 1% of substrate: 65.1 angstrom
predicted R at 0, 60 deg: 1.279, 5.774
largest relative error, depth-integral test: 4.4e-16
inner potential (rough): 15 eV
k inside: 8.756 a.u., W: 3.15 eV
dd/dlnR: 11.75 angstrom
counts film, substrate: 25000, 10000
counting error of d: 0.139 angstrom
simulated counting error: 0.139 angstrom
change of d, lambda +10%: +2.51 angstrom
change of d, R0 +10%: -1.11 angstrom
change of d, angle +1 deg: -0.44 angstrom
Reading minus true thickness, for a film of thickness d:
exponent of lambda(E) (rough): 0.75
same-level lines: epsilon 0.00365, shift -0.076 angstrom
substrate line at 1300 eV: epsilon 0.1925, shift -3.28 angstrom
  first-order shift there: -4.02 angstrom
transport length (rough): 100 angstrom, omega 0.1667
elastic scattering: +3.20 angstrom
  lambda that restores d: 17.74 angstrom
  walk/equation, film and substrate: 0.9996, 1.0015
thickness spread 4 angstrom: -0.57 angstrom
islands 2d on half the area: -15.73 angstrom
  reading for these islands: 9.40 angstrom
cone half-angle 10 deg: +0.018 angstrom
refraction: -0.179 angstrom
X-ray length (rough), incidence: 10000 angstrom, 55 deg
X-ray attenuation: +0.062 angstrom
success
```
